# Twofold and fourfold valley ground levels in a 5 nm silicon well: a program that tests the result

```python
# Result under test: in an unstrained silicon (001) film with hard walls, the
# twofold and fourfold valley ground levels are separated by
#   Delta = (pi^2 hbar^2 / 2 L^2) (1/m_t - 1/m_l).
# L: film thickness (nm); m_l, m_t: longitudinal and transverse valley masses
# in units of the free-electron mass; A = hbar^2/(2 m0) in eV nm^2.
# Energies are in eV inside the program and are printed in meV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

A = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
L, m_l, m_t = 5.0, 0.916, 0.19
T = 300.0
kT = const.k * T / const.e

# Rough typical values, used only to size neglected effects
a_lattice = 0.543            # nm
k0 = 0.85 * 2 * np.pi / a_lattice
barrier = 3.1                # eV, silicon to oxide
oxide_masses = (0.3, 0.5)
alpha = 0.5                  # 1/eV, nonparabolicity
field = 0.1                  # MV/cm
sheet_density = 1e12         # cm^-2
xi_u = 9.0                   # eV, shear deformation potential
strain_ratio = 0.77          # -eps_zz/eps_xx for a biaxially strained film
strain = 1e-3                # in-plane tensile strain


def hard_wall_level(mass, thickness, n=1):
    return A * (np.pi * n / thickness)**2 / mass


def grid_levels(inverse_mass_mid, potential, h, count=1):
    """Flux-conserving finite differences; the function vanishes at both ends."""
    c = A * inverse_mass_mid / h**2
    return eigh_tridiagonal(c[:-1] + c[1:] + potential, -c[1:-1],
                            select='i', select_range=(0, count - 1))[0]


def film_levels(inverse_mass, thickness, slope=0.0, count=1):
    cells = 1500
    h = thickness / cells
    z = h * np.arange(1, cells)
    return grid_levels(np.full(cells, inverse_mass),
                       slope * (z - thickness / 2), h, count)


E2 = hard_wall_level(m_l, L)
E4 = hard_wall_level(m_t, L)
E2_second = hard_wall_level(m_l, L, 2)
delta = A * np.pi**2 / L**2 * (1 / m_t - 1 / m_l)

# Six valleys: mass tensors from the valley axes, levels from the grid
valley_levels = []
for axis in range(3):
    for sign in (1, -1):
        v = np.zeros(3)
        v[axis] = sign
        W = np.eye(3) / m_t + (1 / m_l - 1 / m_t) * np.outer(v, v)
        assert np.allclose(W[2, :2], 0)
        valley_levels.append(film_levels(W[2, 2], L)[0])
valley_levels = np.sort(valley_levels)
low = valley_levels[valley_levels < valley_levels.mean()]
high = valley_levels[valley_levels > valley_levels.mean()]
assert len(low) == 2 and len(high) == 4
assert np.ptp(low) < 1e-8 and np.ptp(high) < 1e-8
delta_grid = high.mean() - low.mean()
assert abs(delta_grid / delta - 1) < 1e-5
assert abs(low.mean() / E2 - 1) < 1e-5 and abs(high.mean() / E4 - 1) < 1e-5

# Subband order, with the second twofold level taken from the grid
second_grid = film_levels(1 / m_l, L, count=2)[1]
assert abs(second_grid / E2_second - 1) < 1e-4
assert low.mean() < second_grid < high.mean()

# Valley offset k0 kept in the operator, in a basis of sine functions
n = np.arange(1, 401)
row, col = np.meshgrid(n, n, indexing='ij')
odd = (row + col) % 2 == 1
derivative = np.zeros(row.shape)
derivative[odd] = 4 * row[odd] * col[odd] / (L * (row[odd]**2 - col[odd]**2))
H = A / m_l * (np.diag((n * np.pi / L)**2 + k0**2) + 2j * k0 * derivative)
E2_offset = np.linalg.eigvalsh(H)[0]
assert abs(E2_offset / E2 - 1) < 1e-3   # finite sine basis

# Chain of atomic layers whose band has minima at +k0 and -k0 with mass m_l
d = a_lattice / 4
cos0 = np.cos(k0 * d)
hop2 = 2 * A / m_l / (8 * d**2 * (1 - cos0**2))
hop1 = -4 * hop2 * cos0
band_bottom = 2 * hop1 * cos0 + 2 * hop2 * np.cos(2 * k0 * d)


def chain_pair(layers):
    M = (hop1 * (np.eye(layers, k=1) + np.eye(layers, k=-1))
         + hop2 * (np.eye(layers, k=2) + np.eye(layers, k=-2)))
    return np.linalg.eigvalsh(M)[:2] - band_bottom


long_chain = 400
# Two missing sites beyond the ends set the length; tolerance is for layer size
assert abs(chain_pair(long_chain).mean()
           / hard_wall_level(m_l, (long_chain + 2) * d) - 1) < 0.02
near = int(round(L / d)) - 2
splittings = [np.diff(chain_pair(N))[0] for N in range(near - 2, near + 3)]

# In-plane density-of-states masses against explicit sums over wavevectors
box = 200.0
k_box = 2 * np.pi / box * np.arange(-400, 401)
for mx, my in ((m_t, m_t), (m_l, m_t)):
    explicit = (np.exp(-A * k_box**2 / mx / kT).sum()
                * np.exp(-A * k_box**2 / my / kT).sum())
    assert abs(explicit / (box**2 * np.sqrt(mx * my) * kT / (4 * np.pi * A))
               - 1) < 1e-6
m_dos4 = np.sqrt(m_l * m_t)
ladder = np.arange(1, 31)**2
weight2 = 2 * m_t * np.exp(-E2 * ladder / kT).sum()
weight4 = 4 * m_dos4 * np.exp(-E4 * ladder / kT).sum()
share4 = weight4 / (weight2 + weight4)
# Two spins and two valleys, zero temperature, lowest subband only
filling = sheet_density * 1e-14 * 4 * np.pi * A / (4 * m_t)


# Finite oxide barriers
def finite_level(m_well, m_oxide):
    def mismatch(k):
        kappa = np.sqrt((barrier - A * k**2 / m_well) * m_oxide / A)
        return (k / m_well * np.sin(k * L / 2)
                - kappa / m_oxide * np.cos(k * L / 2))
    return A * brentq(mismatch, 1e-9, np.pi / L)**2 / m_well


def finite_level_grid(m_well, m_oxide):
    h, pad, inside = 0.005, 400, int(round(L / 0.005))
    inverse = np.full(2 * pad + inside, 1 / m_oxide)
    inverse[pad:pad + inside] = 1 / m_well
    node = np.arange(1, 2 * pad + inside)
    V = np.where((node < pad) | (node > pad + inside), barrier, 0.0)
    V[(node == pad) | (node == pad + inside)] = barrier / 2
    return grid_levels(inverse, V, h)[0]


finite = {}
for mo in oxide_masses:
    finite[mo] = (finite_level(m_l, mo), finite_level(m_t, mo))
    for mw, level in zip((m_l, m_t), finite[mo]):
        assert abs(finite_level_grid(mw, mo) / level - 1) < 2e-3


# Nonparabolicity, checked with a two-band matrix
def nonparabolic(E):
    return (np.sqrt(1 + 4 * alpha * E) - 1) / (2 * alpha)


for E in (E2, E4):
    coupling = np.sqrt(E / alpha)
    two_band = np.linalg.eigvalsh([[0, coupling], [coupling, -1 / alpha]])[1]
    assert abs(two_band - nonparabolic(E)) < 1e-10

# Transverse field: 1 MV/cm = 0.1 V/nm
slope = 0.1 * field
E2_field = film_levels(1 / m_l, L, slope)[0]
E4_field = film_levels(1 / m_t, L, slope)[0]


def separation(thickness):
    return hard_wall_level(m_t, thickness) - hard_wall_level(m_l, thickness)


strain_shift = xi_u * (1 + strain_ratio) * strain


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Film thickness L", L, "nm", 1)
show("Longitudinal mass", m_l, "m0", 3)
show("Transverse mass", m_t, "m0", 3)
show("hbar^2/(2 m0)", A * 1e3, "meV nm^2", 3)
show("Ground level for free-electron mass", hard_wall_level(1, L) * 1e3, "meV", 3)
show("Twofold ground level", E2 * 1e3, "meV")
show("Fourfold ground level", E4 * 1e3, "meV")
show("Separation, formula", delta * 1e3, "meV")
show("Separation, grid diagonalization", delta_grid * 1e3, "meV")
show("Separation, main result converted", delta, "eV", 4)
show("Twofold ground level with k0 kept", E2_offset * 1e3, "meV")
show("Second twofold level (n = 2)", E2_second * 1e3, "meV")
show("Gap between two lowest subbands", (E2_second - E2) * 1e3, "meV")
show("Temperature", T, "K", 0)
show("Thermal energy kT", kT * 1e3, "meV")
show("Fourfold density-of-states mass per valley", m_dos4, "m0", 3)
show("Fourfold share of electrons, nondegenerate", share4 * 100, "percent", 1)
print(f"Sheet density (rough typical): {sheet_density:.1e} cm^-2")
show("Zero-temperature filling of lowest subband", filling * 1e3, "meV", 1)
show("Oxide barrier (rough)", barrier, "eV", 1)
for mo in oxide_masses:
    tag = f"oxide mass {mo} m0 (rough)"
    show(f"Twofold level, {tag}", finite[mo][0] * 1e3, "meV", 1)
    show(f"Fourfold level, {tag}", finite[mo][1] * 1e3, "meV", 1)
    show(f"Separation, {tag}", (finite[mo][1] - finite[mo][0]) * 1e3, "meV", 1)
    show(f"Decay length at band edge, {tag}", np.sqrt(A / mo / barrier), "nm", 3)
show("Nonparabolicity alpha (rough)", alpha, "1/eV", 1)
show("Separation with one isotropic alpha for all valleys (overstates the effect)",
     (nonparabolic(E4) - nonparabolic(E2)) * 1e3, "meV", 1)
show("Transverse field", field, "MV/cm", 1)
show("Potential drop energy across film", slope * L * 1e3, "meV", 1)
show("Separation in this field", (E4_field - E2_field) * 1e3, "meV", 1)
show("Lattice constant (rough)", a_lattice, "nm", 3)
show("Atomic layer spacing", d, "nm", 3)
show("Separation, one layer thicker", separation(L + d) * 1e3, "meV", 1)
show("Separation, one layer thinner", separation(L - d) * 1e3, "meV", 1)
show("Valley position k0 (rough)", k0, "1/nm", 2)
show("Largest twofold splitting among five layer counts near 5 nm, chain model",
     max(splittings) * 1e3, "meV", 1)
show("Smallest twofold splitting among five layer counts near 5 nm, chain model",
     min(splittings) * 1e3, "meV", 1)
show("Shear deformation potential (rough)", xi_u, "eV", 1)
show("Strain ratio -eps_zz/eps_xx (rough)", strain_ratio, "", 2)
show("In-plane tensile strain", strain * 100, "percent", 1)
show("Increase of separation from this strain", strain_shift * 1e3, "meV", 1)
print("all good")
```

It prints:

```
Film thickness L: 5.0 nm
Longitudinal mass: 0.916 m0
Transverse mass: 0.190 m0
hbar^2/(2 m0): 38.100 meV nm^2
Ground level for free-electron mass: 15.041 meV
Twofold ground level: 16.42 meV
Fourfold ground level: 79.16 meV
Separation, formula: 62.74 meV
Separation, grid diagonalization: 62.74 meV
Separation, main result converted: 0.0627 eV
Twofold ground level with k0 kept: 16.42 meV
Second twofold level (n = 2): 65.68 meV
Gap between two lowest subbands: 49.26 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Fourfold density-of-states mass per valley: 0.417 m0
Fourfold share of electrons, nondegenerate: 25.1 percent
Sheet density (rough typical): 1.0e+12 cm^-2
Zero-temperature filling of lowest subband: 6.3 meV
Oxide barrier (rough): 3.1 eV
Twofold level, oxide mass 0.3 m0 (rough): 15.6 meV
Fourfold level, oxide mass 0.3 m0 (rough): 62.2 meV
Separation, oxide mass 0.3 m0 (rough): 46.7 meV
Decay length at band edge, oxide mass 0.3 m0 (rough): 0.202 nm
Twofold level, oxide mass 0.5 m0 (rough): 15.3 meV
Fourfold level, oxide mass 0.5 m0 (rough): 58.4 meV
Separation, oxide mass 0.5 m0 (rough): 43.1 meV
Decay length at band edge, oxide mass 0.5 m0 (rough): 0.157 nm
Nonparabolicity alpha (rough): 0.5 1/eV
Separation with one isotropic alpha for all valleys (overstates the effect): 60.0 meV
Transverse field: 0.1 MV/cm
Potential drop energy across film: 50.0 meV
Separation in this field: 64.0 meV
Lattice constant (rough): 0.543 nm
Atomic layer spacing: 0.136 nm
Separation, one layer thicker: 59.5 meV
Separation, one layer thinner: 66.3 meV
Valley position k0 (rough): 9.84 1/nm
Largest twofold splitting among five layer counts near 5 nm, chain model: 1.5 meV
Smallest twofold splitting among five layer counts near 5 nm, chain model: 0.7 meV
Shear deformation potential (rough): 9.0 eV
Strain ratio -eps_zz/eps_xx (rough): 0.77 
In-plane tensile strain: 0.1 percent
Increase of separation from this strain: 15.9 meV
all good
```
